# Rayleigh Evaporation of an Ideal Binary Liquid Source: a numerical check

```python
"""
Result under test: Rayleigh evaporation of an ideal binary liquid at fixed T,
    nA/nA0 = (nB/nB0)**alpha,   alpha = PA/PB.
nA, nB: amounts left in the liquid; nA0, nB0: their initial values;
PA, PB: pure vapour pressures; x: mole fraction of A in the liquid;
y: mole fraction of A in the vapour.
Example: A = hexane residue, B = diethylzinc (DEZ), rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

# Rounded inputs in the regime of a DEZ source near room temperature
temperature = 298.0                 # K
PA, PB = 150.0, 15.0                # Torr
total0 = 1.0                        # mol
x0, x_target = 0.02, 0.001
mass_A, mass_B = 86.0, 123.0        # g/mol
heat_A, heat_B = 0.30, 0.40         # eV per molecule
headspace = 0.5                     # litre
margules = 0.2                      # chosen non-ideality, dimensionless
cooling = 5.0                       # K, chosen temperature drop
density, area = 1.2, 30.0           # g/cm3, cm2
duration = 10.0                     # h
diffusivity = 2.0e-5                # cm2/s in the liquid
films = (0.01, 0.1)                 # cm, chosen stagnant layers

alpha = PA / PB
nA0, nB0 = total0 * x0, total0 * (1 - x0)


def evaporate(a0, b0, pressure_ratio, m=0.0, kinetic_A=1.0, x_stop=0.0):
    """Integrate both species balances in time with a modulated flow.
    Time is scaled so that pure B leaves at a mean rate of 1 mol per unit."""
    def balance(t, n):
        x = n[0] / (n[0] + n[1])
        flow = 1 + 0.8 * np.sin(40 * t)
        activity_A = x * np.exp(m * (1 - x)**2)
        activity_B = (1 - x) * np.exp(m * x**2)
        return [-flow * kinetic_A * pressure_ratio * activity_A,
                -flow * activity_B]

    def purity_reached(t, n):
        return n[0] / (n[0] + n[1]) - x_stop
    purity_reached.terminal = True
    result = solve_ivp(balance, (0, 0.6), [a0, b0], method="DOP853",
                       events=purity_reached, rtol=1e-10, atol=1e-18)
    assert result.success
    if x_stop > 0:
        a, b = result.y[:, -1]
        assert abs(a / (a + b) / x_stop - 1) < 1e-6
    return result.y


def path_exponent(path):
    return (np.log(path[0, -1] / path[0, 0])
            / np.log(path[1, -1] / path[1, 0]))


# Power law along the whole path, for volatile, equal and heavy component A
for ratio, start in ((alpha, x0), (2.5, 0.6), (1.0, 0.3), (0.3, 0.3)):
    path = evaporate(start, 1 - start, ratio)
    predicted = (path[1] / path[1, 0])**ratio
    assert np.max(np.abs(path[0] / path[0, 0] / predicted - 1)) < 1e-6
    x_end = path[0, -1] / path[:, -1].sum()
    if ratio == 1:
        assert abs(x_end - start) < 1e-8
    else:
        assert (x_end < start) == (ratio > 1)

# Purge to the target purity: formula against time integration
ratio_change = (x_target / (1 - x_target)) / (x0 / (1 - x0))


def kept_B(exponent):
    return ratio_change**(1 / (exponent - 1))


b_left = kept_B(alpha)
a_left = b_left**alpha
ideal_path = evaporate(nA0, nB0, alpha, x_stop=x_target)
assert abs(ideal_path[1, -1] / nB0 - b_left) < 1e-6
assert abs(ideal_path[0, -1] / nA0 - a_left) < 1e-6


def vapour_fraction(x):
    return x * PA / (x * PA + (1 - x) * PB)


# Total liquid left: Rayleigh integral against its closed form
log_left = quad(lambda x: 1 / (vapour_fraction(x) - x), x0, x_target,
                epsabs=1e-11, epsrel=1e-11)[0]
liquid_left = ((x_target / x0)**(1 / (alpha - 1))
               * ((1 - x0) / (1 - x_target))**(alpha / (alpha - 1)))
assert abs(np.exp(log_left) - liquid_left) < 1e-8
y_start = alpha * x0 / (1 + (alpha - 1) * x0)
y_end = alpha * x_target / (1 + (alpha - 1) * x_target)
assert abs(y_start - vapour_fraction(x0)) < 1e-12


# Finite headspace: equilibrate liquid and vapour, empty the vapour, repeat
def pulse_purge(volume_litre):
    gas_per_torr = const.torr * volume_litre * 1e-3 / (const.R * temperature)
    held = np.array([PA, PB]) * gas_per_torr
    amounts = np.array([nA0, nB0])
    count = 0
    while amounts[0] / amounts.sum() > x_target:
        total = amounts.sum()
        liquid = brentq(lambda s: np.sum(amounts / (s + held)) - 1,
                        0.5 * total, total)
        amounts = amounts * liquid / (liquid + held)
        count += 1
        assert count < 10000
    exponent = np.log(amounts[0] / nA0) / np.log(amounts[1] / nB0)
    return exponent, count, 1 - amounts[1] / nB0


pulse_exponent, pulses, pulse_loss = pulse_purge(headspace)
half_exponent, half_pulses, half_loss = pulse_purge(headspace / 2)
assert pulse_exponent < half_exponent < alpha
assert abs((alpha - pulse_exponent) / (alpha - half_exponent) - 2) < 0.05

# Free evaporation into vacuum: molecular speeds weight the two fluxes
speed_A, speed_B = [np.sqrt(8 * const.R * temperature / (np.pi * m * 1e-3))
                    for m in (mass_A, mass_B)]
kinetic_path = evaporate(nA0, nB0, alpha, kinetic_A=speed_A / speed_B,
                         x_stop=x_target)
kinetic_exponent = alpha * np.sqrt(mass_B / mass_A)
assert abs(path_exponent(kinetic_path) - kinetic_exponent) < 1e-5
assert abs(kinetic_path[1, -1] / nB0 - kept_B(kinetic_exponent)) < 1e-6

# Non-ideal liquid, including its dilute limit
dilute_path = evaporate(1e-6, 1.0, alpha, m=margules)
dilute_exponent = alpha * np.exp(margules)
assert abs(path_exponent(dilute_path) - dilute_exponent) < 1e-3
nonideal_path = evaporate(nA0, nB0, alpha, m=margules, x_stop=x_target)
nonideal_exponent = path_exponent(nonideal_path)
nonideal_loss = 1 - nonideal_path[1, -1] / nB0

# Cooling: integrated Clausius-Clapeyron against its closed form
k_eV = const.k / const.e
cold = temperature - cooling
cold_alpha = alpha * np.exp(-(heat_A - heat_B) / k_eV
                            * (1 / cold - 1 / temperature))
log_pressures = [np.log(p) + quad(lambda T: h / (k_eV * T**2),
                                  temperature, cold)[0]
                 for p, h in ((PA, heat_A), (PB, heat_B))]
assert abs(np.exp(log_pressures[0] - log_pressures[1]) - cold_alpha) < 1e-8

# Stagnant liquid film: boundary-value solution against the formula
lost_B = nB0 * (1 - b_left)
recession = lost_B * mass_B / density / area / (duration * 3600)
film_results = []
for thickness in films:
    peclet = recession * thickness / diffusivity
    effective = alpha / (alpha + (1 - alpha) * np.exp(-peclet))
    grid = np.linspace(0, 1, 41)
    solution = solve_bvp(
        lambda s, u: np.vstack((u[1], peclet * u[1])),
        lambda bulk, surface: np.array(
            [bulk[0] - 1, surface[1] - peclet * (1 - alpha) * surface[0]]),
        grid, np.vstack((np.ones(41), np.zeros(41))), tol=1e-8)
    assert solution.success
    assert abs(alpha * solution.sol(1.0)[0] - effective) < 1e-5
    film_results.append((thickness, peclet, effective))
for limit_peclet, limit in ((1e-8, alpha), (30.0, 1.0)):
    value = alpha / (alpha + (1 - alpha) * np.exp(-limit_peclet))
    assert abs(value - limit) < 1e-5

molar_volume = const.R * const.zero_Celsius / const.atm * 1e6
mean_flow = lost_B * molar_volume / (duration * 60)


def pressure(x):
    return x * PA + (1 - x) * PB


print("INPUTS (rough typical or chosen values)")
print(f"Temperature: {temperature:.0f} K")
print(f"Pure vapour pressure, hexane: {PA:.0f} Torr")
print(f"Pure vapour pressure, DEZ: {PB:.0f} Torr")
print(f"Initial liquid: {total0:.2f} mol")
print(f"Initial DEZ: {nB0:.3f} mol; hexane: {nA0:.3f} mol")
print(f"Hexane in liquid, start: {100*x0:.2f} mol%")
print(f"Hexane in liquid, target: {100*x_target:.2f} mol%")
print(f"Molar masses, hexane and DEZ: {mass_A:.0f}, {mass_B:.0f} g/mol")
print(f"Evaporation heats: {heat_A:.2f}, {heat_B:.2f} eV per molecule")
print(f"Liquid density: {density:.1f} g/cm3; area: {area:.0f} cm2")
print(f"Purge duration: {duration:.0f} h")
print(f"Liquid diffusivity: {diffusivity:.1e} cm2/s")
print("IDEAL PURGE")
print(f"Exponent alpha: {alpha:.3f} (dimensionless)")
print(f"Required change of nA/nB: factor {ratio_change:.5f}")
print(f"DEZ kept: {100*b_left:.2f} %; vented: {100*(1-b_left):.2f} %")
print(f"DEZ vented: {lost_B:.4f} mol")
print(f"Hexane kept: {100*a_left:.3f} % of its initial amount")
print(f"Total liquid kept: {100*liquid_left:.2f} %")
print(f"Hexane in vapour, start: {100*y_start:.2f} mol%")
print(f"Hexane in vapour, end: {100*y_end:.3f} mol%")
print(f"Source pressure, start: {pressure(x0):.2f} Torr")
print(f"Source pressure, end: {pressure(x_target):.3f} Torr")
print(f"Mean DEZ vapour flow: {mean_flow:.2f} sccm (0 C, 1 atm)")
print("IDEALISED SENSITIVITY CASES: exponent and DEZ vented")
print(f"Headspace {headspace:.2f} L: {pulse_exponent:.4f}, "
      f"{100*pulse_loss:.2f} %, {pulses} pulses")
print(f"Headspace {headspace/2:.2f} L: {half_exponent:.4f}, "
      f"{100*half_loss:.2f} %, {half_pulses} pulses")
print(f"Exponent shift on halving: {half_exponent-pulse_exponent:.4f}")
print(f"Margules constant {margules:.1f}: {nonideal_exponent:.3f}, "
      f"{100*nonideal_loss:.2f} %")
print(f"Margules dilute-limit exponent: {dilute_exponent:.3f}")
print(f"Cooler by {cooling:.0f} K throughout: {cold_alpha:.3f}, "
      f"{100*(1-kept_B(cold_alpha)):.2f} %")
print(f"Free evaporation to vacuum: {kinetic_exponent:.3f}, "
      f"{100*(1-kept_B(kinetic_exponent)):.2f} %")
print(f"Surface recession speed: {recession:.3e} cm/s")
for thickness, peclet, effective in film_results:
    print(f"Film {10*thickness:.1f} mm: {effective:.3f}, "
          f"{100*(1-kept_B(effective)):.2f} %, v*delta/D = {peclet:.4f}")
print("no test failed")
```

It prints:

```
INPUTS (rough typical or chosen values)
Temperature: 298 K
Pure vapour pressure, hexane: 150 Torr
Pure vapour pressure, DEZ: 15 Torr
Initial liquid: 1.00 mol
Initial DEZ: 0.980 mol; hexane: 0.020 mol
Hexane in liquid, start: 2.00 mol%
Hexane in liquid, target: 0.10 mol%
Molar masses, hexane and DEZ: 86, 123 g/mol
Evaporation heats: 0.30, 0.40 eV per molecule
Liquid density: 1.2 g/cm3; area: 30 cm2
Purge duration: 10 h
Liquid diffusivity: 2.0e-05 cm2/s
IDEAL PURGE
Exponent alpha: 10.000 (dimensionless)
Required change of nA/nB: factor 0.04905
DEZ kept: 71.53 %; vented: 28.47 %
DEZ vented: 0.2790 mol
Hexane kept: 3.509 % of its initial amount
Total liquid kept: 70.17 %
Hexane in vapour, start: 16.95 mol%
Hexane in vapour, end: 0.991 mol%
Source pressure, start: 17.70 Torr
Source pressure, end: 15.135 Torr
Mean DEZ vapour flow: 10.42 sccm (0 C, 1 atm)
IDEALISED SENSITIVITY CASES: exponent and DEZ vented
Headspace 0.50 L: 9.9782, 28.55 %, 698 pulses
Headspace 0.25 L: 9.9891, 28.51 %, 1394 pulses
Exponent shift on halving: 0.0109
Margules constant 0.2: 12.183, 23.63 %
Margules dilute-limit exponent: 12.214
Cooler by 5 K throughout: 10.687, 26.75 %
Free evaporation to vacuum: 11.959, 24.05 %
Surface recession speed: 2.648e-05 cm/s
Film 0.1 mm: 8.942, 31.59 %, v*delta/D = 0.0132
Film 1.0 mm: 4.726, 55.48 %, v*delta/D = 0.1324
no test failed
```
